# Strain in an ellipsoidal quantum dot from its depolarization tensor

A quantum dot is buried in a large crystal with which it is coherent: no bonds are broken at the interface, so the displacement \(\mathbf u\) is continuous there. Both materials are treated as one isotropic, linear elastic medium with Lamé constants \(\lambda,\mu\) and Poisson ratio \(\nu\). Cut free, the dot would expand by the strain \(\varepsilon_0\delta_{ij}\), with misfit

\[
\varepsilon_0=\frac{a_{\rm dot}-a_{\rm matrix}}{a_{\rm matrix}} ,
\]

where these \(a\)'s are lattice constants. The total strain \(\varepsilon_{ij}=\tfrac12(\partial_iu_j+\partial_ju_i)\) is measured from the unstrained matrix lattice, also inside the dot. Strains are taken as small and the medium as infinite. Far away \(\mathbf u\) falls off at least as \(1/r\) and its gradient as \(1/r^2\). The function \(\chi(\mathbf r)\) is 1 in the dot and 0 outside. Repeated indices are summed unless stated otherwise.

## (a) Write the condition of equilibrium as one equation for \(\mathbf u\), valid in both regions and across the interface.

**Solution.** Stress comes from the elastic strain, which is the total strain less the stress-free strain:

\[
e_{ij}=\varepsilon_{ij}-\varepsilon_0\chi\,\delta_{ij},\qquad e_{kk}=\varepsilon_{kk}-3\varepsilon_0\chi .
\]

Hooke's law \(\sigma_{ij}=\lambda\delta_{ij}e_{kk}+2\mu e_{ij}\) then gives

\[
\sigma_{ij}=\lambda\delta_{ij}\varepsilon_{kk}+2\mu\varepsilon_{ij}-(3\lambda+2\mu)\varepsilon_0\chi\,\delta_{ij}.
\]

Without body forces \(\partial_j\sigma_{ij}=0\). Since \(\varepsilon_{kk}=\partial_ju_j\) and \(2\partial_j\varepsilon_{ij}=\nabla^2u_i+\partial_i\partial_ju_j\),

\[
\mu\nabla^2u_i+(\lambda+\mu)\partial_i\partial_ju_j=(3\lambda+2\mu)\varepsilon_0\,\partial_i\chi .
\]

The right side is concentrated on the interface. Integrating \(\partial_j\sigma_{ij}=0\) over a thin pillbox that straddles the interface, with normal \(\mathbf n\), shows that \(\sigma_{ij}n_j\) is the same on both sides. The equation therefore contains the balance of tractions.

## (b) Express the displacement through the potential
\[
\phi(\mathbf r)=\int_{\rm dot}\frac{dV'}{4\pi|\mathbf r-\mathbf r'|},\qquad \nabla^2\phi=-\chi ,
\]
## and show that the solution is unique.

**Solution.** The source is a gradient, so try \(u_i=\partial_i\psi\). Both terms on the left become multiples of \(\partial_i\nabla^2\psi\):

\[
(\lambda+2\mu)\,\partial_i\nabla^2\psi=(3\lambda+2\mu)\varepsilon_0\,\partial_i\chi .
\]

Integration gives \(\nabla^2\psi=A\chi+\text{const}\). The constant is zero, because \(\nabla^2\psi=\varepsilon_{kk}\) vanishes far away. With \(\lambda=2\mu\nu/(1-2\nu)\),

\[
3\lambda+2\mu=\frac{2\mu(1+\nu)}{1-2\nu},\qquad
\lambda+2\mu=\frac{2\mu(1-\nu)}{1-2\nu},
\]

and the ratio of the two gives

\[
A=\varepsilon_0\,\frac{3\lambda+2\mu}{\lambda+2\mu}=\varepsilon_0\,\frac{1+\nu}{1-\nu}.
\]

Since \(\nabla^2\phi=-\chi\), a solution is \(\psi=-A\phi\), or

\[
u_i=-A\,\partial_i\phi .
\]

The gradient of the potential of a bounded density is continuous, so \(\mathbf u\) is continuous, as coherence demands. Far away \(\phi\approx V/(4\pi r)\), with \(V\) the dot volume, so \(\mathbf u\) falls off as \(1/r^2\).

For uniqueness, let \(\mathbf v\) be the difference of two solutions, with strain \(\eta_{ij}\) and stress \(\tau_{ij}=\lambda\delta_{ij}\eta_{kk}+2\mu\eta_{ij}\). The misfit terms cancel, so \(\partial_j\tau_{ij}=0\). Multiply by \(v_i\) and integrate by parts over a large ball of radius \(R\). The interface contributes nothing, since \(\mathbf v\) and the traction are continuous:

\[
\int\left(\lambda\eta_{kk}^2+2\mu\,\eta_{ij}\eta_{ij}\right)dV=\oint v_i\tau_{ij}n_j\,dS .
\]

The right side is at most of order \(R^{-1}R^{-2}R^2=R^{-1}\) and tends to zero. For a stable medium (\(\mu>0\), \(3\lambda+2\mu>0\)) the integrand on the left is positive unless \(\eta_{ij}=0\). Hence \(\mathbf v\) is a rigid motion, and one that vanishes far away is zero. The gradient form has lost no solution.

## (c) A body of the dot's shape carries a uniform magnetization \(\mathbf M\). Its own field defines the depolarization tensor by \(H_i=-N_{ij}M_j\). Relate the strain to \(N_{ij}\).

**Solution.** Without currents \(\mathbf H=-\nabla\phi_m\). From \(\nabla\cdot(\mathbf H+\mathbf M\chi)=0\),

\[
\nabla^2\phi_m=\nabla\cdot(\mathbf M\chi)=M_j\partial_j\chi .
\]

Because \(\nabla^2(-M_j\partial_j\phi)=M_j\partial_j\chi\), the decaying solution is \(\phi_m=-M_j\partial_j\phi\). Then

\[
H_i=-\partial_i\phi_m=M_j\,\partial_i\partial_j\phi
\quad\Longrightarrow\quad N_{ij}=-\partial_i\partial_j\phi .
\]

Part (b) gives \(\varepsilon_{ij}=-A\,\partial_i\partial_j\phi\), and therefore

\[
\boxed{\;\varepsilon_{ij}=\varepsilon_0\,\frac{1+\nu}{1-\nu}\,N_{ij}\;}
\]

The misfit acts on the medium through forces along the interface normal, and the magnetization acts through surface charges \(\mathbf M\cdot\mathbf n\). Both problems reduce to the same Poisson equation.

No ellipsoid has been used so far. For any shape the relation holds point by point, inside and outside, with a position-dependent \(N_{ij}(\mathbf r)\). Its trace is \(N_{kk}=-\nabla^2\phi=\chi\). The total dilatation is thus \(A\) throughout the dot, whatever its shape, and zero in the matrix.

## (d) Show that \(N_{ij}\) is uniform inside an ellipsoid with semi-axes \(a_1,a_2,a_3\) along the coordinate axes.

**Solution.** Differentiating \(\phi\) under the integral gives

\[
\partial_i\phi=\int_{\rm dot}\frac{(\mathbf r'-\mathbf r)_i}{4\pi|\mathbf r'-\mathbf r|^3}\,dV' .
\]

Use spherical coordinates about the interior point \(\mathbf r\): \(\mathbf r'=\mathbf r+\rho\,\mathbf n\), \(dV'=\rho^2d\rho\,d\Omega\). The factors \(\rho^2\) cancel, leaving

\[
\partial_i\phi=\frac1{4\pi}\int n_iR(\mathbf n)\,d\Omega ,
\]

where \(R(\mathbf n)\) is the distance from \(\mathbf r\) to the surface along \(\mathbf n\). It satisfies \(\sum_j(x_j+Rn_j)^2/a_j^2=1\), or \(gR^2+2fR-h=0\), with

\[
g=\sum_j\frac{n_j^2}{a_j^2},\quad f=\sum_j\frac{x_jn_j}{a_j^2},\quad h=1-\sum_j\frac{x_j^2}{a_j^2}>0 .
\]

The positive root is \(R=\left(-f+\sqrt{f^2+gh}\right)/g\). Under \(\mathbf n\to-\mathbf n\) the square root and \(g\) are even. Multiplied by the odd factor \(n_i\), the square-root term integrates to zero. What remains is linear in position:

\[
\partial_i\phi=-\sum_jx_j\,\frac1{4\pi}\int\frac{n_in_j}{a_j^2\,g}\,d\Omega .
\]

Terms with \(i\neq j\) vanish, since reversing \(n_i\) alone changes their sign. Hence \(N_{ij}\) is diagonal and independent of position, with entries (no sum over \(i\))

\[
N_i=\frac1{4\pi}\int\frac{n_i^2}{a_i^2\,g}\,d\Omega .
\]

Since \(\sum_in_i^2/a_i^2=g\), the three entries add up to 1, in agreement with (c).

## (e) Reduce \(N_i\) to a single integral, and evaluate it for an oblate dot with semi-axes \(a,a,c\), \(c<a\).

**Solution.** The integrand in (d) depends on direction alone, so it can be averaged over all space with weight \(e^{-x^2}\). The radial integral \(\int_0^\infty r^2e^{-r^2}dr=\sqrt\pi/4\) gives

\[
\pi^{3/2}N_i=\int d^3x\;e^{-x^2}\,\frac{x_i^2/a_i^2}{\sum_jx_j^2/a_j^2}.
\]

Write the inverse of the sum as \(\int_0^\infty ds\,\exp(-s\sum_jx_j^2/a_j^2)\). The space integral is then Gaussian:

\[
\int d^3x\,x_i^2\,e^{-\sum_j(1+s/a_j^2)x_j^2}
=\frac{\pi^{3/2}}{2(1+s/a_i^2)}\prod_j\left(1+\frac s{a_j^2}\right)^{-1/2}.
\]

Dividing by \(a_i^2\) and taking the \(a_j\) out of the product,

\[
N_i=\frac{a_1a_2a_3}{2}\int_0^\infty\frac{ds}{(s+a_i^2)\sqrt{(s+a_1^2)(s+a_2^2)(s+a_3^2)}} .
\]

For the oblate dot set \(w^2=s+c^2\), \(ds=2w\,dw\) and \(q^2=a^2-c^2\):

\[
N_z=a^2c\int_c^\infty\frac{dw}{w^2(w^2+q^2)}
=\frac{a^2c}{q^2}\int_c^\infty\left(\frac1{w^2}-\frac1{w^2+q^2}\right)dw .
\]

The two integrals are \(1/c\) and \((1/q)\arctan(q/c)\), so

\[
N_z=\frac{a^2}{q^2}\left[1-\frac cq\arctan\frac qc\right],\qquad N_x=N_y=\frac{1-N_z}2 .
\]

The relation in (c) was tested against an elastic calculation that makes no use of \(\phi\). The displacement was summed from Kelvin's point-force solution, with forces \((3\lambda+2\mu)\varepsilon_0\mathbf n\) per unit area on the interface, and differentiated numerically. For semi-axes 10, 7 and 3 nm the integral gives \(N=(0.1486,\,0.2394,\,0.6121)\). At the interior points tried, the displacement gradient per unit misfit agreed with \((1+\nu)/(1-\nu)\,N_{ij}\) to about \(10^{-10}\). At a point outside, and at two points in a box, the comparison was with \(N_{ij}(\mathbf r)\) from magnetic surface charges, and the differences stayed below \(10^{-8}\).

## (f) Find the stress in the dot, and examine the sphere, the flat dot and the matrix above a dot.

**Solution.** Insert \(\varepsilon_{ij}=AN_{ij}\), \(\varepsilon_{kk}=A\) and \((3\lambda+2\mu)\varepsilon_0=(\lambda+2\mu)A\) into the stress of part (a). The terms in \(\lambda\) cancel:

\[
\sigma_{ij}=-2\mu A\,(\delta_{ij}-N_{ij})\quad\text{(inside)} .
\]

In an ellipsoid every \(N_i\) lies between 0 and 1, so a dot with \(\varepsilon_0>0\) is under compressive stress along all three axes. The elastic dilatation is

\[
e_{kk}=A-3\varepsilon_0=-2\varepsilon_0\,\frac{1-2\nu}{1-\nu},
\]

again independent of shape. Shape decides how the strain is shared among the axes.

*Sphere.* By symmetry \(N_i=1/3\), and each total strain is \(A/3\).

*Flat dot.* As \(c/a\to0\), \(N_z\to1\) and \(N_x\to0\). The total strain is then zero in the plane and \(A\) along \(z\). A coherent film gives the same result directly. It has \(e_{xx}=e_{yy}=-\varepsilon_0\) and a free normal direction, so \(0=\lambda(e_{zz}-2\varepsilon_0)+2\mu e_{zz}\). Hence \(e_{zz}=2\lambda\varepsilon_0/(\lambda+2\mu)=2\nu\varepsilon_0/(1-\nu)\), and \(\varepsilon_{zz}=\varepsilon_0+e_{zz}=A\).

*Above a dot.* At a height \(z\) large compared with the dot, \(\phi\approx V/(4\pi r)\). On the axis

\[
\varepsilon_{zz}=-\frac{AV}{2\pi z^3},\qquad \varepsilon_{xx}=\varepsilon_{yy}=+\frac{AV}{4\pi z^3}.
\]

For \(\varepsilon_0>0\) the matrix above the dot is stretched sideways, towards the larger lattice constant of the dot material. A second layer of that material has less misfit there, which favours vertical stacking. Outside a sphere these formulas are exact, and above a tall dot they underestimate the strain. Close to a flat dot they overestimate it: for the dot of part (g) they give 2.2 times the full sideways strain at 10 nm above the centre and 1.3 times at 20 nm, with the same sign. All this is for an infinite medium. On a growth surface the free boundary changes its size, and a quantitative account of stacking must include that.

## (g) Evaluate the strain and stress for a flat InAs dot in GaAs, and judge the model.

**Solution.** Take semi-axes 10, 10 and 2.5 nm, and the model inputs \(\varepsilon_0=7\,\%\), \(C_{11}=119\) GPa and \(C_{12}=54\) GPa. They are chosen near the misfit of InAs to GaAs and the stiffness of GaAs; the third figure of \(C_{11}\) carries no weight. Choosing \(\lambda=C_{12}=54\) GPa and \(\mu=(C_{11}-C_{12})/2=32.5\) GPa reproduces the cubic response of a flat (001) film. Then

\[
\nu=\frac{54}{2(54+32.5)}=0.312,\qquad \frac{1+\nu}{1-\nu}=1.908,\qquad A=13.35\,\% .
\]

With \(q^2=100-6.25=93.75\ \text{nm}^2\),

\[
N_z=\frac{100}{93.75}\left[1-\frac{2.5}{9.682}\arctan\frac{9.682}{2.5}\right]=0.704,\qquad N_x=0.148 .
\]

The strains and stresses follow:

\[
\begin{aligned}
\varepsilon_{zz}&=13.35\,\%\times0.704=9.4\,\%, & \varepsilon_{xx}&=13.35\,\%\times0.148=2.0\,\%,\\
e_{zz}&=9.4\,\%-7\,\%=+2.4\,\%, & e_{xx}&=2.0\,\%-7\,\%=-5.0\,\%,\\
\sigma_{zz}&=-2.6\ \text{GPa}, & \sigma_{xx}&=-7.4\ \text{GPa}.
\end{aligned}
\]

The dot is squeezed in the plane and elongated along \(z\), although \(\sigma_{zz}\) is compressive: the sideways squeeze drives the elongation, and the matrix above and below holds part of it back. The sign of \(e_{zz}\) is positive when \(N_z>(1-\nu)/(1+\nu)=0.524\), which this dot satisfies and a sphere does not.

Real InAs dots have roughly this size, but they depart from the model in several ways. With the full cubic constants of GaAs (\(C_{44}=60\) GPa) in dot and matrix, \(\varepsilon_{xx}\) falls from 2.0 to 1.4 % and \(\varepsilon_{zz}\) changes little, to 9.3 %. Giving the dot also the softer constants of InAs (83, 45 and 40 GPa) brings them to 1.0 and 9.8 %. The dilatation rule of part (c) holds only for the isotropic medium: with cubic GaAs throughout, the total dilatation of this dot is 12.2 % instead of 13.35 %, and the dilatation in the matrix is no longer zero (about \(-0.4\) % on the axis 5 nm above the centre, \(+0.16\) % at 10 nm). With the InAs constants in the dot the small in-plane total strain is halved, while the elastic strain \(e_{xx}\) goes from \(-5.0\) to \(-6.0\) %. The stresses above were computed with the stiffness of GaAs in the dot; with the InAs constants and these strains, \(\sigma_{xx}\) becomes about \(-6.5\) GPa and \(\sigma_{zz}\) about \(-3.1\) GPa.

Real dots are closer to lenses or truncated pyramids than to ellipsoids, and their strain is not uniform. In the isotropic model a box of equal volume and equal proportions has \(\varepsilon_{zz}=10.4\,\%\) at its centre and 9.2 % at the point (5, 4, 0.8) nm; it falls to 6.6 % near a side face, at (7.5, 0, 0) nm, and to 4.2 % near a vertical edge, at (7.5, 7.5, 0) nm. Near the dot centre, intermixing with gallium has the largest effect on \(\varepsilon_{zz}\) among those sized here, for the composition assumed: at 70 % indium, with misfit proportional to indium content and shape and stiffness held fixed, it drops to 6.6 %.

A free surface 30 nm above the dot centre adds about 0.03 % to \(\varepsilon_{zz}\) in a point-source estimate. With thermal expansion coefficients that differ by \(1.2\times10^{-6}\) per kelvin, cooling by 470 K changes the misfit by about 0.06 percentage points. At 7 % misfit the small-strain theory is itself uncertain: referred to the dot lattice instead of the matrix, the misfit would be 6.5 %. The crystal also stiffens under compression: at an elastic dilatation of \(-8\) to \(-9\) %, a Murnaghan law with an assumed pressure derivative of the bulk modulus between 4 and 4.8 gives a pressure 20 to 35 % above the linear value, so the stresses are rough. The wetting layer and relaxation by dislocations are left out and not sized. The numerical output lists the values to more digits than the model deserves.

## Numbers as computed

```
INPUTS (rough typical values, InAs dot in GaAs)
misfit e0: 7.00 %
semi-axes x, y, z: 10.0 10.0 2.5 nm
GaAs C11, C12, C44: 119.0 54.0 60.0 GPa
InAs C11, C12, C44: 83.0 45.0 40.0 GPa
isotropic model lambda: 54.0 GPa
isotropic model mu: 32.5 GPa
Poisson ratio nu: 0.3121
RESULTS OF THE ISOTROPIC MATCHED MODEL
factor (1+nu)/(1-nu): 1.9076
N_xx = N_yy: 0.1482
N_zz: 0.7036
total strain xx: 1.979 %
total strain zz: 9.396 %
total dilatation: 13.353 %
elastic strain xx: -5.021 %
elastic strain zz: 2.396 %
elastic dilatation: -7.647 %
stress xx: -7.393 GPa
stress zz: -2.572 GPa
sphere, total strain each axis: 4.451 %
film, total strain zz: 13.353 %
TESTS (unit misfit, largest error in displacement gradient)
triaxial test semi-axes: 10.0 7.0 3.0 nm
its N_xx, N_yy, N_zz: 0.1486 0.2394 0.6121
inside ellipsoid: 1.1e-10
outside ellipsoid: 2.6e-09
inside box: 9.1e-09
NEGLECTED EFFECTS
cubic GaAs everywhere, total xx: 1.442 %
cubic GaAs everywhere, total zz: 9.296 %
cubic, InAs stiffness in dot, total xx: 0.960 %
cubic, InAs stiffness in dot, total zz: 9.755 %
shift on doubling the angular mesh: 1.1e-13 %
free surface above dot centre: 30.0 nm
its extra strain xx at centre: -0.0064 %
its extra strain zz at centre: 0.0283 %
box half-edges: 8.06 8.06 2.01 nm
box, total zz at centre: 10.423 %
box, total zz at (5, 4, 0.8) nm: 9.159 %
indium fraction if intermixed: 0.70
total zz then (misfit linear in it): 6.577 %
expansion difference: 1.2e-06 1/K
cooling from growth: 470 K
thermal change of misfit: 0.056 %
misfit if referred to dot lattice: 6.542 %
```
